**Scale length of a double-gate transistor with a vanishingly thin channel**

The program tests that the longest decay length λ of the channel potential tends to 2t/π, where t is the thickness of each oxide, when the channel thickness t_s goes to zero at fixed permittivities. It asserts that the matching equation agrees with finite-volume eigenvalues, and that fixing the product of in-plane permittivity and t_s gives a larger limit. It also asserts that the square-root formula is recovered when a = ε_∥t_s/(2ε_ox) is much larger than t. Two-dimensional Laplace solutions test the decay length for three contact profiles, the arcsine potential beyond a thin contact, and the formulas for mode amplitude and barrier lowering. For rough MoS2 and HfO2 values with t = 3 nm, the output gives λ = 2.07 nm, against 0.86 nm from the square-root formula. At a gate length of 10 nm, 300 K and zero drain bias, the corresponding single-mode swings are 70.2 and 59.9 mV/decade. Some further lines estimate effects left out of the electrostatic model, including source-drain tunnelling, which carries about one third of the current at 0.5 V drain bias for the assumed effective mass of 0.5 electron masses.

## Verification by program

```python
"""
Scale length of a double-gate transistor with a very thin channel.

Result under test: potential deviations in the channel decay as
exp(-x/lam). At fixed permittivities lam -> 2*t/pi as channel thickness
t_s -> 0, whereas sqrt(eps_par*t_s*t/(2*eps_ox)) -> 0.
Symbols: t = thickness of each oxide, eps_ox = its relative permittivity;
eps_par, eps_perp = in-plane and normal channel permittivities;
a = eps_par*t_s/(2*eps_ox); L = gate length; c = lowest-mode amplitude;
W = long-channel electron barrier; Vd = drain bias.
Lengths are in nm, energies in eV, potentials in V.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

pi = np.pi


def slab_length(ts, epar, eperp, t, eox):
    """Longest decay length from matching at the channel faces."""
    kap, s = np.sqrt(epar / eperp), np.sqrt(epar * eperp)

    def match(k):
        b = kap * k * ts / 2
        return s*np.sin(b)*np.sin(k*t) - eox*np.cos(b)*np.cos(k*t)
    return 1 / brentq(match, 1e-10, min(pi/(2*t), pi/(kap*ts)), xtol=1e-14)


def sheet_length(a, t, eox, screen=0.0):
    """Thin-sheet decay length; screen = sheet capacitance/eps0 in 1/nm."""
    def match(k):
        return (-2*eox*k*np.cos(k*t)
                + (2*eox*a*k*k - screen)*np.sin(k*t))
    return 1 / brentq(match, 1e-9, pi/t, xtol=1e-14)


def half_stack(ts, epar, eperp, t, eox, ns, nox, screen=0.0):
    """Finite volumes from the mid-plane (no flux) to one gate (zero)."""
    h = np.r_[np.full(ns, ts/2/ns), np.full(nox, t/nox)]
    par = np.r_[np.full(ns, epar), np.full(nox, eox)]
    perp = np.r_[np.full(ns, eperp), np.full(nox, eox)]
    g = 1 / (h[:-1]/(2*perp[:-1]) + h[1:]/(2*perp[1:]))
    d = np.r_[g, 2*perp[-1]/h[-1]] + np.r_[0, g]
    d[:ns] += screen*h[:ns]/ts
    return dict(h=h, mass=par*h, d=d, off=-g, ns=ns,
                y=np.cumsum(h)-h/2, face=2*perp[0]/h[0])


def numeric_length(*args, screen=0.0):
    """Decay length from the discretized differential equation."""
    s = half_stack(*args, 40, 400, screen=screen)
    m = s['mass']
    ev = eigh_tridiagonal(s['d']/m, s['off']/np.sqrt(m[:-1]*m[1:]),
                          select='i', select_range=(0, 0),
                          eigvals_only=True)[0]
    return 1 / np.sqrt(ev)


def solve_plane(s, length, nx, left, right=0.0, contact=None):
    """2D Laplace solution; contact marks columns with mid-plane at 1 V."""
    ny, hx = len(s['h']), length/nx
    ky = diags([s['off'], s['d'], s['off']], [-1, 0, 1])
    dx = np.full(nx, 2.0)
    dx[[0, -1]] = 3.0
    kx = diags([-np.ones(nx-1), dx, -np.ones(nx-1)], [-1, 0, 1])
    rhs, extra = np.zeros((nx, ny)), np.zeros((nx, ny))
    rhs[0] += 2*s['mass']*left/hx
    rhs[-1] += 2*s['mass']*right/hx
    if contact is not None:
        extra[contact, 0] = hx*s['face']
        rhs += extra
    mat = (kron(identity(nx), ky)*hx + kron(kx, diags(s['mass']))/hx
           + diags(extra.ravel()))
    return spsolve(mat.tocsc(), rhs.ravel()).reshape(nx, ny)


def linear_wall(s, ts, t):
    return np.clip(1 - (s['y'] - ts/2)/t, 0, 1)


def amplitude(lam, t):
    u = t/lam
    return 4*np.sin(u)**2 / (u*(2*u + np.sin(2*u)))


def swing(lam, c, L, temp):
    thermal = np.log(10)*sc.k*temp/sc.e*1e3
    return thermal / (1 - c/np.cosh(L/(2*lam)))


def barrier_top(lam, c, L, W, Vd):
    p, r, X = W, W+Vd, L/lam
    return W - c*np.sqrt(2*p*r*np.cosh(X)-p*p-r*r)/np.sinh(X)


KFAC = 2*sc.m_e*sc.e/sc.hbar**2*1e-18   # 1/(eV nm^2)


def transmission(E, U, hx, right, mass):
    """Scattering through potential steps; left lead has zero potential."""
    ks = np.sqrt(KFAC*mass*E)
    kd = np.sqrt(KFAC*mass*(E-right))
    f, df = np.ones_like(E, dtype=complex), 1j*kd
    for u in U[::-1]:
        k = np.sqrt(KFAC*mass*(E-u) + 1e-13 + 0j)
        co, si = np.cos(k*hx), np.sin(k*hx)
        f, df = co*f - si/k*df, k*si*f + co*df
    return kd / (ks*abs((f + df/(1j*ks))/2)**2)


# Rough MoS2 and HfO2 values, followed by chosen operating conditions
ts, epar, eperp, t, eox = 0.65, 15.0, 6.0, 3.0, 20.0
L, T, W, Vd, mass = 10.0, 300.0, 0.35, 0.50, 0.5
a, limit = epar*ts/(2*eox), 2*t/pi
root = np.sqrt(a*t)
lam = sheet_length(a, t, eox)
slab = slab_length(ts, epar, eperp, t, eox)
c = amplitude(lam, t)
eps_sio2 = 3.9
eot = t*eps_sio2/eox

# Matching equation against eigenvalues of the differential equation
for case in [(ts, epar, eperp, t, eox), (5.0, 12.0, 12.0, 2.0, 4.0),
             (ts, epar, eperp, eot, eps_sio2), (0.01, 15., 6., 3., 20.)]:
    num = numeric_length(*case)
    assert abs(num/slab_length(*case)-1) < 5e-5
    a_case = case[1]*case[0]/(2*case[4])
    assert num**2 > a_case*case[3] + case[3]**2/3
assert lam < 2*(t+a)/pi

# Thin limits: fixed permittivity versus fixed sheet polarizability
assert abs(numeric_length(0.001, epar, eperp, t, eox)/limit-1) < 3e-4
slope = (numeric_length(0.01, epar, eperp, t, eox)-limit)/0.01
assert abs(slope/(epar/(pi*eox))-1) < 0.01
fixed = numeric_length(0.001, epar*ts/0.001, eperp, t, eox)
assert abs(fixed/lam-1) < 5e-4 and fixed > 1.05*limit
# The square-root law must recover when a is much larger than t
eps_big = 2*eox*100*t/0.1
big = numeric_length(0.1, eps_big, eps_big, t, eox)
assert abs(big/np.sqrt(100*t*t)-1) < 0.005

# Contact shape must not alter the decay length
strip = half_stack(0.001, eox, eox, t, eox, 1, 60)
decays = []
for wall in [np.ones(61), linear_wall(strip, .001, t),
             (strip['y'] < 0.3).astype(float)]:
    v = solve_plane(strip, 30.0, 300, wall)[:, 0]
    decays.append(6.0/np.log(v[90]/v[150]))
assert max(abs(np.array(decays)/limit-1)) < 1e-3
# Thin contact under gates; edge singularity limits grid accuracy
xs = -6 + (np.arange(320)+0.5)*0.05
v = solve_plane(strip, 16.0, 320, linear_wall(strip, .001, t),
                contact=xs < 0)[:, 0]
pick = (xs > 1.5) & (xs < 6)
arc = 2/pi*np.arcsin(np.exp(-pi*xs[pick]/(2*t)))
assert max(abs(v[pick]/arc-1)) < 0.03

# A tenfold thinner slab with the same sheet polarizability tests the modes
thin = half_stack(ts/10, epar*10, eperp*10, t, eox, 4, 60)
left = solve_plane(thin, L, 200, linear_wall(thin, ts/10, t))
resp = left[:, :4].mean(axis=1)
mid = resp[99] + resp[100]
assert abs(mid/(c/np.cosh(L/(2*lam)))-1) < 0.01
low = min(W*resp + (W+Vd)*resp[::-1])
top = barrier_top(lam, c, L, W, Vd)
assert abs(low/(W-top)-1) < 0.015

# Full slab solution measures the effect of finite channel thickness
full = half_stack(ts, epar, eperp, t, eox, 5, 60)
wall = linear_wall(full, ts, t)
phi = solve_plane(full, L, 200, wall)
resp = phi[:, :5].mean(axis=1)
thermal = np.log(10)*sc.k*T/sc.e*1e3
swing_2d = thermal/(1-resp[99]-resp[100])
ss, ss_root = swing(lam, c, L, T), swing(root, 1, L, T)
assert abs(swing_2d/ss-1) < 0.02

# Weak linear screening and degeneracy near the top of subthreshold
n_sheet = 1e11                          # cm^-2
cq = sc.e*n_sheet*1e4/(sc.k*T/sc.e)     # F/m^2
screen = cq/sc.epsilon_0*1e-9           # 1/nm
lam_scr = sheet_length(a, t, eox, screen)
num_scr = numeric_length(ts/10, epar*10, eperp*10, t, eox, screen=screen)
assert abs(num_scr/lam_scr-1) < 5e-4 and lam_scr < lam
dos = 2*mass*sc.m_e/(pi*sc.hbar**2)     # two spins and two valleys
occupancy = n_sheet*1e4/(dos*sc.k*T)

# Transmission routine and gate-barrier exponent
E0, U0, width = np.array([0.2]), 0.3, 2.0
kb = np.sqrt(KFAC*mass*(U0-E0))
known = 1/(1+U0**2*np.sinh(kb*width)**2/(4*E0*(U0-E0)))
assert np.allclose(transmission(E0, np.full(40, U0), .05, 0, mass), known,
                   rtol=1e-7)
mh, bh, mo, bo = 0.2, 2.0, 0.4, 3.0
kg = np.sqrt(KFAC*mh*bh)
two = [transmission(np.array([.1]), np.full(n, bh+.1), .05, 0, mh)[0]
       for n in (40, 60)]
assert abs(two[1]/two[0]/np.exp(-2*kg)-1) < 1e-3
gate_h = np.exp(-2*kg*t)
gate_s = np.exp(-2*np.sqrt(KFAC*mo*bo)*eot)

# Source-drain tunnelling on the computed electron barrier
U = W - W*resp - (W+Vd)*resp[::-1]
energy = np.linspace(1e-4, max(U)+0.4, 4001)
flow = (transmission(energy, U, L/200, -Vd, mass)
        * np.exp(-energy*sc.e/(sc.k*T)))
share = flow[energy < max(U)].sum()/flow.sum()

# Contact charge needed to supply the flux at zero drain bias
donors = 3e13                          # cm^-2
end = W*(phi[0] + phi[-1])
flux = 2*sc.epsilon_0*np.sum(full['mass']*(W*wall-end))/(L/400)
depletion = flux/(sc.e*donors*1e4)*1e9

sio2 = slab_length(ts, epar, eperp, eot, eps_sio2)
root_sio2 = np.sqrt(epar*ts*eot/(2*eps_sio2))
assert abs(root_sio2/root-1) < 1e-12 and sio2 < 0.6*slab
target = 70.0
need = 2*lam*np.arccosh(c/(1-thermal/target))
need_root = 2*root*np.arccosh(1/(1-thermal/target))
assert abs(swing(lam, c, need, T)-target) < 1e-8


def show(label, value, unit='', fmt='.3f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print(f"channel: t_s={ts} nm, eps_par={epar}, eps_perp={eperp}")
print(f"oxide: t={t} nm, eps_ox={eox}; gate length L={L} nm")
print(f"T={T} K, W={W} eV, Vd={Vd} V, mass={mass} m_e")
show("polarizability length a", a, "nm", ".4f")
show("zero-thickness limit 2t/pi", limit, "nm")
show("true length, slab", slab, "nm", ".4f")
show("true length, sheet", lam, "nm", ".4f")
show("square-root length", root, "nm")
show("true sheet / square-root length", lam/root)
show("lower bound on true length", np.sqrt(a*t+t*t/3), "nm")
show("upper bound for sheet", 2*(t+a)/pi, "nm", ".4f")
print("fixed permittivities: t_s, true length, square-root length (nm)")
for w in (1.3, 0.65, 0.1, 0.01, 0.001):
    print(f"  {w:.3f}  {slab_length(w, epar, eperp, t, eox):.4f}"
          f"  {np.sqrt(epar*w*t/(2*eox)):.4f}")
show("t_s=0.001 nm, eps_par*t_s fixed: true length", fixed, "nm")
print("decay from full, linear, narrow contact profiles (nm):",
      " ".join(f"{d:.4f}" for d in decays))
show("lowest-mode amplitude c", c)
show("thermal swing limit", thermal, "mV/decade", ".2f")
show("swing, true length", ss, "mV/decade", ".2f")
show("swing, full 2D slab", swing_2d, "mV/decade", ".2f")
show("swing, square-root length", ss_root, "mV/decade", ".2f")
for name, le, am in (("true", lam, c), ("square-root", root, 1)):
    b0, b1 = [barrier_top(le, am, L, W, x) for x in (0, Vd)]
    print(f"{name} barrier at 0 V and Vd: {b0:.4f}, {b1:.4f} eV")
    show("  drain-induced drop", (b0-b1)*1e3, "meV", ".1f")
show("L for 70 mV/decade, true length", need, "nm", ".2f")
show("L for 70 mV/decade, square-root", need_root, "nm", ".2f")
show("equivalent oxide thickness", eot, "nm")
show("SiO2 stack of that thickness: true length", sio2, "nm")
show("SiO2 stack: square-root length", root_sio2, "nm")
show("mobile density used for check", n_sheet, "cm^-2", ".1e")
show("length with this mobile charge", lam_scr, "nm", ".4f")
show("degeneracy ratio n/(DkT)", occupancy, fmt=".4f")
show("source-drain tunnelling share at Vd", 100*share, "%", ".1f")
print(f"rough gate barriers: HfO2 {bh} eV, {mh} m_e;"
      f" SiO2 {bo} eV, {mo} m_e")
print(f"gate tunnelling factors: HfO2 {gate_h:.1e}, SiO2 {gate_s:.1e}")
show("largest nominal oxide field", 10*(W+Vd)/t, "MV/cm", ".2f")
show("lowest-mode lateral field scale at drain", 10*c*(W+Vd)/lam, "MV/cm", ".2f")
print(f"total band bending {W+Vd:.2f} eV; rough MoS2 gap 1.8 eV")
show("swing at 358 K", swing(lam, c, L, 358), "mV/decade", ".2f")
show("swing with uniform-dielectric thin-contact amplitude 2/pi",
     swing(lam, 2/pi, L, T), "mV/decade", ".2f")
print(f"contact donors {donors:.0e} cm^-2;"
      f" depletion estimate {depletion:.2f} nm per end")
show("swing with L lengthened at both ends",
     swing(lam, c, L+2*depletion, T), "mV/decade", ".2f")
print("all good")
```

Output:

```
channel: t_s=0.65 nm, eps_par=15.0, eps_perp=6.0
oxide: t=3.0 nm, eps_ox=20.0; gate length L=10.0 nm
T=300.0 K, W=0.35 eV, Vd=0.5 V, mass=0.5 m_e
polarizability length a: 0.2437 nm
zero-thickness limit 2t/pi: 1.910 nm
true length, slab: 2.0676 nm
true length, sheet: 2.0643 nm
square-root length: 0.855 nm
true sheet / square-root length: 2.414
lower bound on true length: 1.932 nm
upper bound for sheet: 2.0650 nm
fixed permittivities: t_s, true length, square-root length (nm)
  1.300  2.2381  1.2093
  0.650  2.0676  0.8551
  0.100  1.9337  0.3354
  0.010  1.9122  0.1061
  0.001  1.9101  0.0335
t_s=0.001 nm, eps_par*t_s fixed: true length: 2.064 nm
decay from full, linear, narrow contact profiles (nm): 1.9105 1.9104 1.9104
lowest-mode amplitude c: 0.865
thermal swing limit: 59.53 mV/decade
swing, true length: 70.22 mV/decade
swing, full 2D slab: 70.52 mV/decade
swing, square-root length: 59.87 mV/decade
true barrier at 0 V and Vd: 0.2967, 0.2672 eV
  drain-induced drop: 29.5 meV
square-root barrier at 0 V and Vd: 0.3480, 0.3468 eV
  drain-induced drop: 1.1 meV
L for 70 mV/decade, true length: 10.07 nm
L for 70 mV/decade, square-root: 4.42 nm
equivalent oxide thickness: 0.585 nm
SiO2 stack of that thickness: true length: 0.963 nm
SiO2 stack: square-root length: 0.855 nm
mobile density used for check: 1.0e+11 cm^-2
length with this mobile charge: 2.0193 nm
degeneracy ratio n/(DkT): 0.0093
source-drain tunnelling share at Vd: 32.6 %
rough gate barriers: HfO2 2.0 eV, 0.2 m_e; SiO2 3.0 eV, 0.4 m_e
gate tunnelling factors: HfO2 3.6e-09, SiO2 1.4e-03
largest nominal oxide field: 2.83 MV/cm
lowest-mode lateral field scale at drain: 3.56 MV/cm
total band bending 0.85 eV; rough MoS2 gap 1.8 eV
swing at 358 K: 83.79 mV/decade
swing with uniform-dielectric thin-contact amplitude 2/pi: 67.04 mV/decade
contact donors 3e+13 cm^-2; depletion estimate 2.03 nm per end
swing with L lengthened at both ends: 63.15 mV/decade
all good
```
